# Inverting the Fowler-Nordheim Law with a Logarithmic Lambert W Function: verification in Python

```python
"""Inverse of the Fowler-Nordheim law J = A F^2 exp(-B/F), F > 0.
Result under test: F = B/(2 w), where w > 0 solves w + ln(w) = L and
L = ln(B/2) + (ln A - ln J)/2; thus w = W0(exp(L)), W0 = principal Lambert W.
J: current density (A/cm^2); F: insulator field (MV/cm); B: MV/cm;
A: (A/cm^2)/(MV/cm)^2. Only ln J is needed, so J may be below any double.
Example: metal gate on CaF2, with rough typical parameters.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import lambertw

EPS = np.finfo(float).eps


def newton_step(w, L):
    return w + w * (L - w - math.log(w)) / (1.0 + w)


def lambert_from_log(L):
    """Return all iterates for W0(exp(L)); the last one is the result."""
    if L <= -700.0:
        raise ValueError("L is outside the supported range")
    if L > 1.0:
        w = L - math.log(L)
    else:
        z = math.exp(L)
        w = z / (1.0 + z)
    iterates = [w]
    for _ in range(20):
        new = newton_step(w, L)
        iterates.append(new)
        if abs(new - w) < 1e-8 * new:
            return iterates
        w = new
    raise RuntimeError("Newton iteration did not converge")


def invert_fn(log_current, A, B):
    L = math.log(B / 2) + 0.5 * (math.log(A) - log_current)
    iterates = lambert_from_log(L)
    return B / (2 * iterates[-1]), L, iterates


# Rough parameters of the example
barrier = 2.6          # eV
thickness = 8.0        # nm
gap = 12.0             # eV
eps_optical = 2.0
eps_static = 7.0
strength = 10.0        # MV/cm
temperature = 300.0    # K
sheet_density = 1e12   # trapped electrons per cm^2
q, hbar, mass = const.e, const.hbar, const.m_e
kT = const.k * temperature / q
phi = barrier * q
A = q**3 / (16 * math.pi**2 * hbar * phi) * 1e12
B = 4 * math.sqrt(2 * mass) * phi**1.5 / (3 * hbar * q) / 1e8


def forward(F):
    return A * F * F * math.exp(-B / F)


# Inverse against high-precision currents from the definition
mp.mp.dps = 50
worst_roundtrip = 0.0
for F_true in [0.01, 0.1, 1.0, 5.0, 10.0, 100.0, 1e4]:
    f = mp.mpf(F_true)
    J_mp = mp.mpf(A) * f**2 * mp.exp(-mp.mpf(B) / f)
    F_found = invert_fn(float(mp.log(J_mp)), A, B)[0]
    worst_roundtrip = max(worst_roundtrip, abs(F_found / F_true - 1))
assert worst_roundtrip < 1e-14

# Logarithmic solver against chosen roots; starts and iterates stay below
most_steps = 0
for w_true in np.logspace(-200, 6, 1500):
    w_mp = mp.mpf(float(w_true))
    L = float(w_mp + mp.log(w_mp))
    its = lambert_from_log(L)
    # Rounding of L and of the residual sets this tolerance.
    tol = 4 * EPS * (1 + abs(L) / (1 + w_true))
    assert abs(its[-1] / w_true - 1) < tol
    assert all(v <= w_true * (1 + tol) for v in its)
    most_steps = max(most_steps, len(its) - 1)
for L in np.linspace(-5, 600, 800):
    its = lambert_from_log(float(L))
    reference = lambertw(math.exp(L)).real
    assert abs(its[-1] / reference - 1) < 1e-13
    most_steps = max(most_steps, len(its) - 1)
assert most_steps <= 5

# Quadratic error law of one Newton step
for w_true in [0.01, 1.0, 16.0, 300.0]:
    L = w_true + math.log(w_true)
    e = 1e-3
    new_error = 1 - newton_step(w_true * (1 - e), L) / w_true
    assert abs(new_error * 2 * (1 + w_true) / e**2 - 1) < 0.01

# Main target, independent bracketing root, and conditioning
J_main = 1e-6
F_main, L_main, its_main = invert_fn(math.log(J_main), A, B)
w_main = its_main[-1]
F_bracket = brentq(lambda F: forward(F) / J_main - 1, 5, 12, xtol=1e-13)
assert abs(F_main / F_bracket - 1) < 1e-12
h = 1e-3
slope = (math.log(invert_fn(math.log(J_main) + h, A, B)[0])
         - math.log(invert_fn(math.log(J_main) - h, A, B)[0])) / (2 * h)
sensitivity = 1 / (2 * (1 + w_main))
assert abs(slope / sensitivity - 1) < 1e-5
sample = [forward(F) for F in np.linspace(1, 50, 500)]
assert np.all(np.diff(sample) > 0)

# Where ordinary arithmetic fails
J_tiny = 1e-310
assert math.isinf(A / J_tiny)
assert math.isfinite(B / 2 * math.sqrt(A) / math.sqrt(J_tiny))
smallest = math.ulp(0.0)
F_underflow = invert_fn(math.log(smallest), A, B)[0]
assert forward(0.99 * F_underflow) == 0.0
assert forward(1.05 * F_underflow) > 0.0
F_deep, L_deep, its_deep = invert_fn(-1200 * math.log(10), A, B)
try:
    math.exp(L_deep)
    argument_overflows = False
except OverflowError:
    argument_overflows = True
assert argument_overflows

# Direct energy integral over WKB transmission, energies in eV, lengths in nm
nodes, weights = np.polynomial.legendre.leggauss(80)
theta = 0.5 * math.pi * (nodes + 1)
theta_weights = 0.5 * math.pi * weights
wave_factor = 2 * math.sqrt(2 * mass * q) / hbar * 1e-9
image_strength = q / (16 * math.pi * const.epsilon_0 * eps_optical) * 1e9


def wkb_exponent(depth, F, image=0.0, band_gap=math.inf):
    slope_eV = F / 10
    depth = np.atleast_1d(depth)[:, None]
    disc = np.maximum(depth**2 - 4 * image * slope_eV, 0)
    half = np.sqrt(disc) / (2 * slope_eV)
    x = depth / (2 * slope_eV) - half * np.cos(theta)
    V = slope_eV * half**2 * np.sin(theta)**2 / x
    root = np.sqrt(V * (1 - V / band_gap))
    return wave_factor * np.sum(
        root * half * np.sin(theta) * theta_weights, axis=1)


energy = np.linspace(-2.5, 1.7, 2101)
step = energy[1] - energy[0]
supply_factor = q * mass * q**2 / (2 * math.pi**2 * hbar**3) * 1e-4


def integrated_current(F, hot=False, image=0.0, band_gap=math.inf):
    if hot:
        supply = kT * np.logaddexp(0, -energy / kT)
    else:
        supply = np.maximum(-energy, 0)
    S = wkb_exponent(barrier - energy, F, image, band_gap)
    return supply_factor * step * np.sum(supply * np.exp(-S))


assert abs(wkb_exponent(barrier, F_main)[0] / (B / F_main) - 1) < 1e-8
J_cold = integrated_current(F_main)
cold_ratio = J_cold / J_main
# Next order in F/B changes the leading deviation by several percent.
assert abs((1 - cold_ratio) * B / F_main - 1) < 0.12
c_slope = 1.5 * B / (F_main * barrier)
p = c_slope * kT
thermal_formula = math.pi * p / math.sin(math.pi * p)
thermal_direct = integrated_current(F_main, hot=True) / J_cold
# Curvature of the exponent, absent from the formula, is of order F/B.
assert abs(thermal_direct / thermal_formula - 1) < 0.03

effects = [
    ("300 K", dict(hot=True)),
    ("image force", dict(image=image_strength)),
    ("two-band gap", dict(band_gap=gap)),
    ("all three", dict(hot=True, image=image_strength, band_gap=gap)),
]
effect_rows = []
for name, options in effects:
    factor = integrated_current(F_main, **options) / J_cold
    F_needed = brentq(
        lambda F: math.log(integrated_current(F, **options) / J_main), 4, 11)
    assert factor > 1 and F_needed < F_main
    effect_rows.append((name, factor, F_needed))

dF_trap = q * sheet_density * 1e4 / (const.epsilon_0 * eps_static) / 1e8
trap_factor = forward(F_main + dF_trap) / forward(F_main)
F_thermal = 1.5 * B * kT / barrier
F_thickness = 10 * barrier / thickness

print(f"barrier = {barrier:.2f} eV, mass = {mass/const.m_e:.2f} m_e")
print(f"thickness = {thickness:.1f} nm, gap = {gap:.1f} eV")
print(f"permittivity: optical {eps_optical:.1f}, static {eps_static:.1f}")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"A = {A:.5e} (A/cm^2)/(MV/cm)^2")
print(f"B = {B:.4f} MV/cm")
print(f"main target J = {J_main:.1e} A/cm^2")
print(f"ln(B/2 in MV/cm) = {math.log(B/2):.6f}")
print(f"ln A (units above) = {math.log(A):.6f}")
print(f"ln J (J in A/cm^2) = {math.log(J_main):.6f}")
print(f"L = {L_main:.8f}")
for i, value in enumerate(its_main):
    print(f"Newton iterate {i}: w = {value:.12f}")
print(f"main field F = {F_main:.6f} MV/cm = {F_main/10:.7f} V/nm")
print(f"field from bracketing = {F_bracket:.6f} MV/cm")
print(f"B/F = {B/F_main:.4f}")
print(f"d ln F/d ln J = {sensitivity:.6f}")
print(f"local field change per decade = "
      f"{F_main*math.log(10)*sensitivity:.4f} MV/cm")
print("log10(J/(A/cm^2)), L, w, F (MV/cm), exit distance (nm):")
for exponent in [-6, -9, -12, -400, -1200]:
    F, L, its = invert_fn(exponent * math.log(10), A, B)
    print(f"{exponent:6d} {L:11.4f} {its[-1]:11.4f} {F:9.5f}"
          f" {10*barrier/F:9.3f}")
print(f"smallest positive double = {smallest:.3e}")
print(f"field at that J in A/cm^2 = {F_underflow:.5f} MV/cm")
print(f"A/J for J = {J_tiny:.0e} A/cm^2: {A/J_tiny}")
print(f"worst relative round-trip error = {worst_roundtrip:.1e}")
print(f"most Newton steps in the sweeps = {most_steps}")
print(f"cold integral / FN law = {cold_ratio:.5f}")
print(f"F/B = {F_main/B:.5f}")
print(f"c = {c_slope:.4f} 1/eV, c kT = {p:.4f}")
print(f"thermal factor: formula {thermal_formula:.4f},"
      f" integral {thermal_direct:.4f}")
print("effect, factor in J at main F, F for target J (MV/cm):")
for name, factor, F_needed in effect_rows:
    print(f"{name:13s} {factor:10.3f} {F_needed:9.4f}")
print(f"trapped sheet density = {sheet_density:.1e} cm^-2")
print(f"trap field shift = {dF_trap:.4f} MV/cm")
print(f"J factor if this raises F = {trap_factor:.3f}")
print(f"c kT = 1 at F = {F_thermal:.4f} MV/cm")
print(f"cold-law J there = {forward(F_thermal):.3e} A/cm^2")
print(f"barrier exit reaches film end at {F_thickness:.4f} MV/cm")
print(f"cold-law J there = {forward(F_thickness):.3e} A/cm^2")
print(f"rough strength = {strength:.1f} MV/cm")
print(f"main F / rough strength = {F_main/strength:.4f}")
print("success")
```

Printed output:

```
barrier = 2.60 eV, mass = 1.00 m_e
thickness = 8.0 nm, gap = 12.0 eV
permittivity: optical 2.0, static 7.0
temperature = 300 K, kT = 0.02585 eV
A = 5.92859e+05 (A/cm^2)/(MV/cm)^2
B = 286.3764 MV/cm
main target J = 1.0e-06 A/cm^2
ln(B/2 in MV/cm) = 4.964160
ln A (units above) = 13.292712
ln J (J in A/cm^2) = -13.815511
L = 18.51827137
Newton iterate 0: w = 15.599513482483
Newton iterate 1: w = 15.760698919893
Newton iterate 2: w = 15.760748774354
Newton iterate 3: w = 15.760748774358
main field F = 9.085115 MV/cm = 0.9085115 V/nm
field from bracketing = 9.085115 MV/cm
B/F = 31.5215
d ln F/d ln J = 0.029832
local field change per decade = 0.6241 MV/cm
log10(J/(A/cm^2)), L, w, F (MV/cm), exit distance (nm):
    -6     18.5183     15.7607   9.08512     2.862
    -9     21.9721     19.0263   7.52579     3.455
   -12     25.4260     22.3205   6.41509     4.053
  -400    472.1275    465.9834   0.30728    84.613
 -1200   1393.1616   1385.9274   0.10332   251.656
smallest positive double = 4.941e-324
field at that J in A/cm^2 = 0.37891 MV/cm
A/J for J = 1e-310 A/cm^2: inf
worst relative round-trip error = 7.8e-16
most Newton steps in the sweeps = 4
cold integral / FN law = 0.97010
F/B = 0.03172
c = 18.1855 1/eV, c kT = 0.4701
thermal factor: formula 1.4835, integral 1.4949
effect, factor in J at main F, F for target J (MV/cm):
300 K              1.495    8.9827
image force       71.132    8.0471
two-band gap      10.868    8.4491
all three        521.650    7.5247
trapped sheet density = 1.0e+12 cm^-2
trap field shift = 0.2585 MV/cm
J factor if this raises F = 2.530
c kT = 1 at F = 4.2712 MV/cm
cold-law J there = 8.229e-23 A/cm^2
barrier exit reaches film end at 3.2500 MV/cm
cold-law J there = 3.377e-32 A/cm^2
rough strength = 10.0 MV/cm
main F / rough strength = 0.9085
success
```
